# Bound-State Weight Missing from Lead-Injected Spectral Density: a numerical check

```python
"""
Result under test: in an infinite chain (hopping -t, onsite energy 0) with an
impurity energy U = -2t at site 0, the lead-injected spectral density at site 0
integrates to 1 - Z per spin, where Z = |U|/sqrt(U^2 + 4t^2) = 0.707 is the
impurity-site weight of a bound state at E_b = -sqrt(U^2 + 4t^2).
Symbols: sigma = self-energy of one lead, Gamma = -2 Im sigma, G = retarded
Green function at site 0, eta = numerical broadening, lam = decay per site.
The model tests use t = 1, lattice spacing = 1 and hbar = 1.
The example uses eV and nm, with constants from scipy.constants.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def sigma(z):
    z = complex(z)
    return (z - np.sqrt(z - 2) * np.sqrt(z + 2)) / 2


def sigma_by_decimation(z):
    surface, bulk, coupling = 0j, 0j, 1 + 0j
    for _ in range(100):
        g = 1 / (z - bulk)
        step = coupling**2 * g
        surface += step
        bulk += 2 * step
        coupling = step
        if abs(coupling) < 1e-14:
            break
    return 1 / (z - surface)


def weight_formula(u):
    return abs(u) / np.sqrt(u * u + 4)


def finite_chain(u, n_sites=1201):
    onsite = np.zeros(n_sites)
    onsite[n_sites // 2] = u
    return eigh_tridiagonal(onsite, -np.ones(n_sites - 1))


def injected_density(energy, u):
    s = sigma(energy)
    g = 1 / (energy - u - 2 * s)
    return abs(g)**2 * (-4 * s.imag) / (2 * np.pi)


def band_integral(u, occupation=lambda e: 1.0):
    def integrand(k):
        e = -2 * np.cos(k)
        return 2 * np.sin(k) * injected_density(e, u) * occupation(e)
    return quad(integrand, 0, np.pi, epsabs=1e-11, limit=300)[0]


# Lead self-energy against an independent recursive construction
for energy in (-2.8, -1.3, 0.7, 2.6):
    z = energy + 1e-5j
    assert abs(sigma(z) - sigma_by_decimation(z)) < 1e-6
assert injected_density(-2.7, -2.0) == 0.0

# Bound energy and weight from diagonalization, missing weight from quadrature
for u in (-0.5, -2.0, -5.0, 2.0):
    levels, states = finite_chain(u, 401)
    outside = np.flatnonzero(abs(levels) > 2)
    assert len(outside) == 1
    b = outside[0]
    weight = states[200, b]**2
    assert abs(levels[b] - np.sign(u) * np.sqrt(u*u + 4)) < 1e-9
    assert abs(weight - weight_formula(u)) < 1e-9
    assert abs(band_integral(u) + weight - 1) < 1e-7

U = -2.0
levels, states = finite_chain(U)
centre = len(levels) // 2
E_b = levels[0]
Z = states[centre, 0]**2
lam = abs(states[centre + 1, 0] / states[centre, 0])
assert abs(lam - (abs(E_b) - abs(U)) / 2) < 1e-9
lead_weight = band_integral(U)


# Scattering states injected from both leads miss the bound state at each site
def scattering_weight(n):
    def integrand(k):
        v = 2 * np.sin(k)
        tau = 1j * v / (1j * v - U)
        r = tau - 1
        other = np.exp(-1j * k * n) + r * np.exp(1j * k * n)
        return (abs(tau)**2 + abs(other)**2) / (2 * np.pi)
    return quad(integrand, 0, np.pi, epsabs=1e-11)[0]


for n in range(4):
    bound_here = states[centre + n, 0]**2
    assert abs(scattering_weight(n) + bound_here - 1) < 1e-7
    assert abs(bound_here - Z * lam**(2 * n)) < 1e-9
neighbour_missing = 1 - scattering_weight(1)


# Finite broadening: on the impurity site only, or in the leads as well
def broadened_parts(eta, broaden_leads):
    def parts(e):
        s = sigma(e + 1j * eta) if broaden_leads else sigma(e)
        g2 = abs(1 / (e + 1j * eta - U - 2 * s))**2
        return g2 * (-4 * s.imag) / (2*np.pi), g2 * 2 * eta / (2*np.pi)
    edges = [-200, -20, -4, E_b - 100*eta, E_b - 10*eta, E_b,
             E_b + 10*eta, E_b + 100*eta, -2, 0, 2, 4, 20, 200]
    return [sum(quad(lambda e: parts(e)[i], lo, hi, limit=300)[0]
                for lo, hi in zip(edges[:-1], edges[1:])) for i in (0, 1)]


eta = 1e-3
site_only = broadened_parts(eta, False)
with_leads = broadened_parts(eta, True)
# Remaining differences are of order eta
assert abs(site_only[0] - (1 - Z)) < 5e-3
assert abs(site_only[1] - Z) < 5e-3
assert abs(with_leads[0] - (1 - Z**2)) < 5e-3
assert abs(with_leads[1] - Z**2) < 5e-3
assert abs(sum(site_only) - 1) < 1e-3
assert abs(sum(with_leads) - 1) < 1e-3

# An electron placed on the impurity does not fully drain into empty leads
times = np.linspace(100, 200, 201)  # before reflections from the chain ends
amplitudes = np.exp(-1j * np.outer(times, levels)) @ states[centre]**2
survival = np.mean(abs(amplitudes)**2)
assert np.max(abs(abs(amplitudes)**2 - Z**2)) < 2e-3

# Example parameters: mass, gap and permittivity are rough In2O3 values
mass_ratio, gap, permittivity = 0.2, 2.9, 9.0
spacing, width, thickness = 1.0, 4.0, 2.0  # nm
temperature, fermi_above_edge = 300.0, 0.1  # K, eV
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18  # eV nm^2
t = kinetic / spacing**2
kT = const.k * temperature / const.e
binding = (-2 - E_b) * t
mu = -2 + fermi_above_edge / t


def fermi(e):
    return 1 / (1 + np.exp((e - mu) * t / kT))


lead_occupied = band_integral(U, fermi)
bound_occupied = Z * fermi(E_b)
total_occupied = lead_occupied + bound_occupied
chain_occupied = np.sum(states[centre]**2 * fermi(levels))
assert abs(total_occupied - chain_occupied) < 1e-5
sheet = 1e14 / (spacing * width)  # cm^-2 for one electron in the cell

# Continuum square well of the same depth and width, in units of t and spacing
depth = abs(U)
k_in = brentq(lambda k: k*np.tan(k/2) - np.sqrt(max(depth - k*k, 0)),
              0.1, np.sqrt(depth))
k_out = np.sqrt(depth - k_in**2)
inside = 2 * quad(lambda x: np.cos(k_in*x)**2, 0, 0.5)[0]
outside_weight = 2 * quad(lambda x: np.cos(k_in/2)**2
                          * np.exp(-2*k_out*(x - 0.5)), 0.5, 30)[0]
well_weight = inside / (inside + outside_weight)
fine = 21
index = np.arange(-12 * fine, 12 * fine + 1)
diagonal = 2.0 * fine**2 - depth * (abs(index) <= fine // 2)
fine_level, fine_state = eigh_tridiagonal(
    diagonal, -fine**2 * np.ones(len(index) - 1),
    select='i', select_range=(0, 0))
fine_weight = np.sum(fine_state[abs(index) <= fine // 2, 0]**2)
assert abs(fine_level[0] + k_out**2) < 5e-3
assert abs(fine_weight - well_weight) < 5e-3


# Mean inverse distance in a separable charge cloud, using
# 1/r = (2/sqrt(pi)) * integral of exp(-s^2 r^2) over s from 0 to infinity
def mean_inverse_distance(densities, step):
    s = np.linspace(0, 40, 1601)
    product = np.ones_like(s)
    for density in densities:
        p = density / density.sum()
        pair = np.convolve(p, p[::-1])
        u = step * np.arange(-(len(p) - 1), len(p))
        product *= np.exp(-np.outer(s**2, u**2)) @ pair
    return 2 / np.sqrt(np.pi) * simpson(product, x=s)


step = 0.02
grid = np.arange(-4, 4 + step / 2, step)
gaussian = np.exp(-grid**2 / (2 * 0.5**2))
assert abs(mean_inverse_distance([gaussian] * 3, step)
           - 1 / (0.5 * np.sqrt(np.pi))) < 1e-3
cell_points = round(spacing / step)
along = np.repeat(states[centre - 10:centre + 11, 0]**2, cell_points)
across = np.sin(np.pi * (np.arange(round(width/step)) + 0.5)
                * step / width)**2
vertical = np.sin(np.pi * (np.arange(round(thickness/step)) + 0.5)
                  * step / thickness)**2
inverse_r = mean_inverse_distance([along, across, vertical], step)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
repulsion = coulomb * inverse_r / permittivity
repulsion_weak_screening = coulomb * inverse_r / 4.0
level_below_fermi = binding + fermi_above_edge

# Confinement, nonparabolicity and field-induced tunnelling.
# The WKB width uses the attempt rate binding/(2 pi hbar), which is too small
# for a short-range well: the weak-field prefactor of the width is 2*binding.
# The chain's resonance has a width of about 2e-9 eV at 0.1 MV/cm and
# roughly 0.03 eV at 1 MV/cm.
across_energy = kinetic * (np.pi / width)**2
vertical_energy = kinetic * (np.pi / thickness)**2
alpha = (1 - mass_ratio)**2 / gap
mass_factor = 1 + 2 * alpha * (across_energy + vertical_energy)


def tunnelling_width(field_mv_cm):
    slope = 0.1 * field_mv_cm  # eV/nm
    exponent = 2 * quad(
        lambda x: np.sqrt(max(binding - slope * x, 0) / kinetic),
        0, binding / slope)[0]
    return binding / (2 * np.pi) * np.exp(-exponent)


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("MODEL, per spin")
show("impurity energy U", U, "t")
show("bound energy", E_b, "t")
show("bound weight at impurity", Z)
show("lead-injected integral", lead_weight)
show("sum of both", Z + lead_weight)
show("amplitude ratio per site", lam)
show("missing weight on one neighbour", neighbour_missing)
show("broadening eta", eta, "t")
show("eta on site only, lead part", site_only[0])
show("eta on site only, eta part", site_only[1])
show("eta also in leads, lead part", with_leads[0])
show("eta also in leads, eta part", with_leads[1])
show("long-time survival on impurity", survival)
print("EXAMPLE, rough In2O3 values")
show("effective mass", mass_ratio, "m0", ".2f")
show("grid spacing", spacing, "nm", ".1f")
show("ribbon width", width, "nm", ".1f")
show("ribbon thickness", thickness, "nm", ".1f")
show("temperature", temperature, "K", ".0f")
show("Fermi level above mode edge", fermi_above_edge, "eV", ".3f")
show("hopping t", t, "eV")
show("impurity energy", U * t, "eV")
show("binding below mode edge", binding, "eV")
show("bound level below Fermi level", level_below_fermi, "eV")
show("lead-only occupation per spin", lead_occupied)
show("bound occupation at site per spin", bound_occupied)
show("full occupation per spin", total_occupied)
show("finite-chain occupation per spin", chain_occupied)
show("lead-only density, two spins", 2*lead_occupied*sheet, "cm^-2", ".3e")
show("missing density, one spin", bound_occupied*sheet, "cm^-2", ".3e")
show("missing density, two spins without repulsion", 2*bound_occupied*sheet, "cm^-2", ".3e")
print("NEGLECTED EFFECTS")
show("continuum well binding", k_out**2 * t, "eV")
show("continuum weight inside well", well_weight)
show("relative permittivity", permittivity, "", ".1f")
show("repulsion, permittivity 9", repulsion, "eV", ".3f")
show("repulsion, permittivity 4", repulsion_weak_screening, "eV", ".3f")
show("next transverse mode spacing, parabolic band", 3 * across_energy, "eV", ".3f")
show("next vertical mode spacing, parabolic band", 3 * vertical_energy, "eV", ".3f")
show("rough band gap", gap, "eV", ".1f")
show("nonparabolic mass factor, crude two-band estimate", mass_factor, "", ".2f")
show("thermal energy kT", kT, "eV")
show("bound-state empty probability", 1 - fermi(E_b), "", ".2e")
show("crude WKB width (about tenfold too small) at 0.1 MV/cm", tunnelling_width(0.1), "eV", ".1e")
show("crude WKB width (about tenfold too small) at 1 MV/cm", tunnelling_width(1.0), "eV", ".1e")
print("no test failed")
```

It prints:

```
MODEL, per spin
impurity energy U: -2.0000 t
bound energy: -2.8284 t
bound weight at impurity: 0.7071
lead-injected integral: 0.2929
sum of both: 1.0000
amplitude ratio per site: 0.4142
missing weight on one neighbour: 0.1213
broadening eta: 0.0010 t
eta on site only, lead part: 0.2928
eta on site only, eta part: 0.7072
eta also in leads, lead part: 0.4999
eta also in leads, eta part: 0.5001
long-time survival on impurity: 0.5000
EXAMPLE, rough In2O3 values
effective mass: 0.20 m0
grid spacing: 1.0 nm
ribbon width: 4.0 nm
ribbon thickness: 2.0 nm
temperature: 300 K
Fermi level above mode edge: 0.100 eV
hopping t: 0.1905 eV
impurity energy: -0.3810 eV
binding below mode edge: 0.1578 eV
bound level below Fermi level: 0.2578 eV
lead-only occupation per spin: 0.0314
bound occupation at site per spin: 0.7071
full occupation per spin: 0.7385
finite-chain occupation per spin: 0.7385
lead-only density, two spins: 1.572e+12 cm^-2
missing density, one spin: 1.768e+13 cm^-2
missing density, two spins without repulsion: 3.535e+13 cm^-2
NEGLECTED EFFECTS
continuum well binding: 0.1173 eV
continuum weight inside well: 0.5030
relative permittivity: 9.0
repulsion, permittivity 9: 0.155 eV
repulsion, permittivity 4: 0.349 eV
next transverse mode spacing, parabolic band: 0.353 eV
next vertical mode spacing, parabolic band: 1.410 eV
rough band gap: 2.9 eV
nonparabolic mass factor, crude two-band estimate: 1.26
thermal energy kT: 0.0259 eV
bound-state empty probability: 4.67e-05
crude WKB width (about tenfold too small) at 0.1 MV/cm: 1.2e-10 eV
crude WKB width (about tenfold too small) at 1 MV/cm: 3.7e-03 eV
no test failed
```
